# X-Ray Standing Waves above a Totally Reflecting Mirror: Locating a Marker Layer

## 1. A mirror that admits no field

Let a plane wave of unit amplitude fall on a flat mirror at glancing angle \(\theta\). Take \(z\) upward from the surface, and let \(k\) be the wavenumber in vacuum and \(p=k\sin\theta\) its vertical part. Suppose first that the field must vanish at the surface. The reflected wave then has amplitude \(-1\), and

\[
E(z)=e^{-ipz}-e^{ipz}=-2i\sin pz,\qquad |E|^2=4\sin^2 pz .
\]

The nodes lie at \(pz=m\pi\), with \(m=1,2,\dots\) above the surface. Raising \(\theta\) raises \(p\), so the nodes move down. A thin layer of marker atoms at height \(z\) goes dark each time a node passes it, and the angle of the \(m\)-th dark point gives \(z=m\pi/p\).

A real X-ray mirror lets the field in to a finite depth. This adds a phase that depends on angle, and it limits total reflection to small angles.

## 2. The wave equation and the critical angle

The algebra is in atomic units, with time factor \(e^{-i\omega t}\) and \(k=\omega/c\). The electric field is horizontal and perpendicular to the plane of incidence.

Well above the binding energies, electrons respond as if free. An electron of charge \(-1\) and mass 1 obeys \(-\omega^2x=-E\), so \(x=E/\omega^2\). With \(n_e\) electrons per volume the polarisation is \(P=-n_eE/\omega^2\), and the refractive index \(n\) follows from

\[
n^2=1+\frac{4\pi P}{E}=1-\frac{4\pi n_e}{\omega^2}.
\]

A flat interface conserves the horizontal wavenumber \(k\cos\theta\), so the vertical dependence obeys \(E''+(n^2k^2-k^2\cos^2\theta)E=0\). Inserting \(n^2\) gives

\[
E''+(p^2-Q^2)E=0,\qquad Q^2=\frac{4\pi n_e}{c^2}.
\]

The photon energy has dropped out of \(Q\). For a mirror with \(Q=Q_m\), the field inside is evanescent when \(p<Q_m\). The critical angle therefore satisfies \(k\sin\theta_c=Q_m\).

## 3. The standing wave in vacuum

For \(p<Q_m\) the field in the mirror, \(z<0\), must decay downward:

\[
E=t\,e^{\kappa z},\qquad \kappa=\sqrt{Q_m^2-p^2}.
\]

Above the mirror, \(E=e^{-ipz}+r\,e^{ipz}\). For this polarisation \(E\) and \(E'\) are both continuous at \(z=0\):

\[
1+r=t,\qquad -ip(1-r)=\kappa t .
\]

Eliminating \(t\) gives \(-ip+ipr=\kappa+\kappa r\), so \(r(ip-\kappa)=\kappa+ip\). Multiplying both sides by \(-i\) yields

\[
r=\frac{p-i\kappa}{p+i\kappa}.
\]

Numerator and denominator are complex conjugates, so \(|r|=1\): reflection is total. Since \(p^2+\kappa^2=Q_m^2\), we may write \(p=Q_m\cos\psi\) and \(\kappa=Q_m\sin\psi\). Then \(r=e^{-2i\psi}\), and

\[
E=e^{-i\psi}\left[e^{-i(pz-\psi)}+e^{i(pz-\psi)}\right]=2e^{-i\psi}\cos(pz-\psi).
\]

With \(\psi=\arccos(p/Q_m)=\pi/2-\arcsin(p/Q_m)\), the cosine becomes a sine:

\[
\boxed{I(z)=|E|^2=4\sin^2\!\left[pz+\arcsin\frac{p}{Q_m}\right]}
\]

**Small angles.** For \(p\ll Q_m\) the arcsine is nearly \(p/Q_m\), and \(I\approx4\sin^2[p(z+1/Q_m)]\). The mirror acts like the impenetrable one of Section 1, placed a depth \(1/Q_m\) below the true surface.

**The critical angle.** At \(p=Q_m\) the arcsine is \(\pi/2\), and \(I=4\cos^2Q_mz\). The surface, dark at grazing incidence, now carries an antinode of intensity 4.

## 4. Why the fluorescence follows this intensity

A marker atom fluoresces after an absorbed photon has ejected an electron from its K shell. Across a shell of radius \(a\), the vertical field profile varies by about \(pa\). At a node, the absorption left by this variation is of order \((pa)^2\) relative to that in the incident wave. For nuclear charge 26 and the mirror used below, \((pa)^2\) is about \(10^{-7}\) at the critical angle, so this remainder is negligible. The atom thus samples \(I\) at its own height.

Two conditions make the yield proportional to \(I\). The beam must cover the whole marked area at every angle, so that the number of illuminated atoms stays fixed. The fluorescence must be collected at a large angle to the surface, where its escape does not depend on \(\theta\).

A marker of width \(w\) centred at \(z\) averages the intensity. Writing \(4\sin^2x=2(1-\cos2x)\) and integrating over the width,

\[
\bar I=2\left[1-\frac{\sin pw}{pw}\cos\!\left(2pz+2\arcsin\frac{p}{Q_m}\right)\right].
\]

At a node the cosine is 1. For \(pw\ll1\), \(\sin pw/(pw)\approx1-(pw)^2/6\), which leaves \(\bar I\approx(pw)^2/3\). Width fills in the dark point. This average leaves out scattering by the marker itself.

## 5. Counting the crossings

The phase \(\Phi(p)=pz+\arcsin(p/Q_m)\) has slope

\[
\frac{d\Phi}{dp}=z+\frac{1}{\sqrt{Q_m^2-p^2}}=z+\frac1\kappa>0 .
\]

It rises steadily from 0 to \(Q_mz+\pi/2\) as the angle goes from zero to critical. A node crosses the marker whenever \(\Phi=m\pi\), \(m\ge1\), so the number of crossings is

\[
N=\left\lfloor\frac{Q_mz}{\pi}+\frac12\right\rfloor .
\]

By the definition of the floor, \(N\le Q_mz/\pi+1/2<N+1\), hence

\[
\left(N-\tfrac12\right)\frac{\pi}{Q_m}\le z<\left(N+\tfrac12\right)\frac{\pi}{Q_m}.
\]

The count alone fixes the height to within one period \(\pi/Q_m\). The angle of a single crossing, once its order \(m\) is known, gives a definite height:

\[
z_m=\frac{m\pi-\arcsin(p/Q_m)}{p}.
\]

To see how a given node moves, hold \(m\) fixed and differentiate \(pz_m+\arcsin(p/Q_m)=m\pi\). This gives \(z_m+p\,dz_m/dp+1/\kappa=0\), so \(dz_m/dp=-(z_m+1/\kappa)/p<0\). Each node comes down from great height and reaches \((m-\tfrac12)\pi/Q_m\) at the critical angle.

## 6. A marker held in a film

A marker needs support. Let a spacer film with \(Q_s<Q_m\) fill \(0<z<d\), with the marker inside it. Define

\[
p_s=\sqrt{p^2-Q_s^2},\qquad Q_c=\sqrt{Q_m^2-Q_s^2},
\]

and take \(Q_s<p<Q_m\). The film field is a sinusoid, \(E=2A\sin(p_sz+\alpha)\). Continuity with \(e^{\kappa z}\) requires \(E'/E=\kappa\) at \(z=0\), so \(p_s\cot\alpha=\kappa\). Because \(p_s^2+\kappa^2=Q_c^2\), this means \(\sin\alpha=p_s/Q_c\). The nodes obey

\[
\boxed{p_sz+\arcsin\frac{p_s}{Q_c}=m\pi}
\]

This is the vacuum condition with \(p\to p_s\) and \(Q_m\to Q_c\). The results of Section 5 carry over with the same replacements, now for angles between the film's critical angle and the mirror's.

The amplitude \(A\) follows from the top surface. Above it, \(E=e^{-ip(z-d)}+\rho\,e^{ip(z-d)}\), so \(E(d)=1+\rho\) and \((i/p)E'(d)=1-\rho\). Their sum is 2. With \(\Theta=p_sd+\alpha\),

\[
2A\left[\sin\Theta+i\frac{p_s}{p}\cos\Theta\right]=2,
\]

\[
I(z)=\frac{4\sin^2(p_sz+\alpha)}{\sin^2\Theta+(p_s/p)^2\cos^2\Theta}.
\]

The denominator lies between \((p_s/p)^2\) and 1. It can therefore raise the intensity by up to \((p/p_s)^2\), a film resonance, but it cannot create or remove a zero. Maxima depend on the film thickness; zeros do not. If the film reaches far above the marker, two sharp resonances may fall between neighbouring zeros and leave a shallow minimum that is not a node. In an ideal scan only a node reaches zero; beam divergence fills in the nodes and can hide this difference.

**Outside the range.** For \(p<Q_s\), let \(\kappa_s=\sqrt{Q_s^2-p^2}\). The film field is then proportional to \(\cosh\kappa_sz+(\kappa/\kappa_s)\sinh\kappa_sz\), which is positive, so there are no nodes. For \(p>Q_m\) a wave travels down into the mirror with wavenumber \(p_m=\sqrt{p^2-Q_m^2}\), and

\[
|E|^2\propto\cos^2p_sz+\frac{p_m^2}{p_s^2}\sin^2p_sz>0 .
\]

The minima no longer reach zero, and the count ends at the mirror's critical angle.

## 7. Worked example: a marker above silicon carbide

Take 10 000 eV photons, with \(k=5.0677\) Å\(^{-1}\), and a SiC mirror of rough density 3.2 g/cm³, or 0.961 electrons per Å³. A light film with roughly 0.33 electrons per Å³ is 900 Å thick and holds a marker at 700 Å. Then

\[
Q_m=0.01845,\quad Q_s=0.01081,\quad Q_c=0.01495\ \text{Å}^{-1}.
\]

The critical angles are 3.640 mrad for the mirror and 2.133 mrad for the film.

**Without the film.** If the marker could float at 700 Å in vacuum, \(Q_mz/\pi+1/2=4.611\), so four nodes would cross it, at 0.821, 1.640, 2.449 and 3.234 mrad.

**With the film.** Now \(Q_cz/\pi+1/2=3.831\), and three nodes cross, at 2.281, 2.672 and 3.204 mrad. With \(\pi/Q_c=210.1\) Å, the count places the marker between 525.4 and 735.5 Å.

The second angle shows the inversion. It gives \(p=0.013539\) Å\(^{-1}\) and \(p_s=0.008152\) Å\(^{-1}\), so

\[
\arcsin\frac{0.008152}{0.01495}=0.577,\qquad
z=\frac{6.283-0.577}{0.008152}=700\ \text{Å}.
\]

If the film is ignored and the same three angles are put into the vacuum formula, the heights come out as 213, 403 and 514 Å. Their disagreement reveals the wrong model; a single node would give no such warning.

**The bright peak.** Without absorption, divergence or scattering by the marker itself, the highest intensity at the marker is 20.4 times the incident one and occurs at 2.221 mrad. There \(p=0.01126\) and \(p_s=0.0031\) Å\(^{-1}\), so the resonance factor may reach about 13. The top phase \(\Theta\approx3.03\) is close to \(\pi\), as a resonance requires. In vacuum the intensity could not exceed 4.

## 8. What shifts the measured height

Differentiate the node condition at fixed \(m\) and fixed \(Q_c\): \(z\,\delta p_s+p_s\,\delta z+\delta p_s/\kappa=0\). Since \(p_s\,\delta p_s=p\,\delta p\), an error \(\delta p\) in the measured position gives

\[
\delta z=-\left(z+\frac1\kappa\right)\frac{p\,\delta p}{p_s^2}.
\]

The factor \(1/p_s^2\) makes the first node, close to the film's critical angle, the most fragile. The errors below are inferred minus true height, for nodes 1, 2 and 3, with one effect at a time.

- **Angles read 0.010 mrad too high:** −25.6, −7.9 and −4.5 Å (read too low by the same amount: about +28, +8.2 and +4.6 Å). For node 3 the formula gives −4.6 Å.
- **Film density assumed 5 % too high:** 183, 36 and 15 Å. At node 1 this is too large for a linear estimate.
- **Beam divergence of 0.010 mrad rms:** −9.8, 0.0 and 0.3 Å.
- **Mirror density assumed 1 % too high:** 0.5 to 0.9 Å. A neglected binding correction of 1 % in \(Q_m^2\) would matter equally little.
- **Absorption in the mirror and film (attenuation lengths of about 0.12 mm and 3 mm), 5 Å rms roughness of the mirror surface, or a marker 20 Å wide with its own scattering at 1.0 electrons per Å³:** at most 0.4 Å each. A marker as dense as metallic iron, about 2.2 electrons per Å³, raises the last to 0.5 Å.

The divergence error at node 1 comes from the resonance just below it in angle. Near a node at \(u=0\), where \(u\) is the angular distance from it, write \(I\approx Cu^2(1+gu)\). Averaging over a Gaussian spread \(\sigma\) gives \(C[u^2+\sigma^2+g(u^3+3u\sigma^2)]\), whose minimum lies near \(u=-\tfrac32g\sigma^2\). The bright peak makes the curve steeper on the low-angle side, so \(g<0\). The minimum moves to a larger angle, which is read as a smaller height.

**All together.** A simulated scan combines absorption in the mirror and film, marker width and scattering, roughness and divergence. Absorption by the marker itself is left out. Its minima lie at 2.289, 2.673 and 3.204 mrad, with intensities of 0.090, 0.027 and 0.042. With the film density known, they give 679.3, 698.7 and 699.7 Å. The first error, −20.7 Å, is about twice the sum of the separate errors, so the effects do not simply add. The marker's scattering, almost harmless alone, moves the bright peak closer to the first node and so strengthens the divergence error there. The size of this effect depends on the marker: the values here are for 1.0 electrons per Å³, while a layer of metallic iron would give a first error of about −34 Å and move the joint fit below to about 704 Å.

Film density is seldom known well enough to be held fixed. It can be fitted together with the height, because the two affect the nodes differently: the phase changes with \(z\) at the rate \(p_s\), but with \(Q_s^2\) at the rate \(-(z+\kappa/Q_c^2)/(2p_s)\). The second rate follows from \(dp_s/dQ_s^2=-1/(2p_s)\) and \(\tan\alpha=p_s/\kappa\), where \(\kappa\) does not depend on \(Q_s\), so that \(d\alpha/dp_s=\kappa/(\kappa^2+p_s^2)=\kappa/Q_c^2\). Fitting both to the three simulated angles gives 0.333 electrons per Å³ and

\[
z=702.9\ \text{Å}=70.3\ \text{nm},
\]

against the true 70.0 nm. The fit has put part of the first node's bias into the density. The 2.9 Å error is not a full accuracy estimate, since this scan contains no angle offset.

## 9. The model beside a real measurement

Silicon carbide is used for X-ray mirrors, and the film density is in the rough range of light organic layers. The divergence assumes a well-collimated beam, such as a synchrotron provides; a relative energy spread of \(10^{-4}\) adds only 0.0004 mrad at the mirror's critical angle. Covering a sample 10 mm long at that angle takes a beam at least \(10\ \text{mm}\times0.00364\approx0.036\) mm high. Of the assumptions varied one at a time in Section 8, the two that matter most are a known film density and a known angle zero. For this example, the errors quoted above move the height by 15 to 183 Å and by 5 to 28 Å respectively, depending on the node used. In this example the third node is the least sensitive to both. A node very close to the mirror's critical angle would lose this advantage for angle errors, because \(1/\kappa\) grows without limit there. A film whose density varies with depth needs the wave equation solved for its actual profile, because the phase is then no longer \(p_sz+\alpha\). The full set of values is in the numerical output.

## Calculated quantities

```
Photon energy: 10000 eV
Wavelength: 1.2398 angstrom
Wavenumber k: 5.0677 1/angstrom
SiC mass density (rough input): 3.2 g/cm^3
SiC electron density: 0.961 1/angstrom^3
Film electron density (rough input): 0.33 1/angstrom^3
Film thickness: 900 angstrom
True marker height: 700 angstrom
Q_m: 0.01845 1/angstrom
Q_s: 0.01081 1/angstrom
Q_c: 0.01495 1/angstrom
Mirror critical angle: 3.640 mrad
Film critical angle: 2.133 mrad
Vacuum: pi/Q_m: 170.3 angstrom
Vacuum: Q_m z/pi + 1/2: 4.611
Vacuum: node crossings: 4
Vacuum: node angles: 0.821, 1.640, 2.449, 3.234 mrad
Film: pi/Q_c: 210.1 angstrom
Film: Q_c z/pi + 1/2: 3.831
Film: node crossings: 3
Film: height bracket from count: 525.4 to 735.5 angstrom
Film: node angles: 2.281, 2.672, 3.204 mrad
Film: p at nodes: 0.011559, 0.013539, 0.016236 1/angstrom
Film: p_s at nodes: 0.004092, 0.008152, 0.012114 1/angstrom
Film: highest ideal intensity: 20.4 (incident = 1)
Film: angle of that peak: 2.221 mrad
Lowest intensity above mirror edge: 0.282 (incident = 1)
Film nodes read by vacuum law: 213, 403, 514 angstrom
Mirror attenuation length (rough input): 1.2e+06 angstrom
Film attenuation length (rough input): 3.0e+07 angstrom
Marker width: 20 angstrom
Marker electron density (rough input): 1.0 1/angstrom^3
Roughness, rms: 5 angstrom
Divergence, rms: 0.010 mrad
Angle offset: 0.010 mrad
Height error, absorption: -0.10, -0.01, -0.01 angstrom
Height error, marker width and scattering: -0.24, -0.10, 0.02 angstrom
Height error, roughness: -0.35, -0.30, -0.21 angstrom
Height error, divergence: -9.75, -0.00, 0.25 angstrom
Height error, angle offset: -25.64, -7.94, -4.54 angstrom
Height error, film density +5 %: 183.16, 35.64, 15.18 angstrom
Height error, mirror density +1 %: 0.52, 0.60, 0.85 angstrom
Intensity at minima, absorption only: 0.0022, 0.0008, 0.0017 (incident = 1)
Relative energy bandwidth: 1e-04
Bandwidth as angle spread at mirror edge: 0.00036 mrad
(Q_m * K-shell radius)^2, nuclear charge 26: 1.4e-07
Combined scan: minima at 2.289, 2.673, 3.204 mrad
Combined scan: intensity at minima: 0.090, 0.027, 0.042 (incident = 1)
Combined scan: heights, film density known: 679.3, 698.7, 699.7 angstrom
Joint fit: film electron density: 0.3329 1/angstrom^3
Joint fit: marker height: 702.9 angstrom = 70.29 nm
```
